\section*{Phase shifts of attractive and repulsive Yukawa centres for slow electrons}

\section*{Question}

I am estimating ionized-impurity scattering in a doped In$_2$O$_3$ film. A centre of charge $\pm e$, screened by the carriers, gives an electron the potential energy
\begin{equation}
V(r)=s\,\frac{e^2}{4\pi\varepsilon r}\,e^{-r/L},\qquad s=\pm1 ,
\end{equation}
with $s=-1$ for a donor and $s=+1$ for an acceptor. The first Born cross section contains $s^2$, so the two come out equal. But a slow electron is pulled towards one centre and pushed away from the other, and I do not see how the scattering could be the same. How do I compute the phase shifts for both signs? Which centre scatters a slow electron more, and does the difference matter for the mobility?

\section*{Answer}

\subsection*{Units and the Born result}

Take an isotropic mass $m$ and the same $L$ for both signs. Let $x=r/L$, $q=kL$, and let $a^*=4\pi\varepsilon\hbar^2/(me^2)$ be the effective Bohr radius. Multiplying the radial Schr\"odinger equation by $2mL^2/\hbar^2$ gives
\begin{equation}
u_l''=\left[\frac{l(l+1)}{x^2}+\lambda w(x)-q^2\right]u_l,\quad
w=\frac{e^{-x}}{x},\quad \lambda=sg,\quad g=\frac{2L}{a^*}. \label{radial}
\end{equation}
The phase shift is defined by $u_l\to\sin(qx-l\pi/2+\delta_l)$, so attraction gives $\delta_l>0$ in first order. Lengths below are in units of $L$ until the film is treated.

With $Q$ the momentum transfer times $L$, so that $Q^2=2q^2(1-\cos\theta)$, the first Born amplitude is
\begin{equation}
f_B=-\lambda\int_0^\infty x^2w\,\frac{\sin Qx}{Qx}\,dx
=-\frac{\lambda}{Q}\int_0^\infty e^{-x}\sin Qx\,dx=-\frac{\lambda}{1+Q^2}.
\end{equation}
Its square is the same for both signs at every angle. With $t=Q^2$ and $d\cos\theta=-dt/(2q^2)$,
\begin{equation}
\sigma_B=\frac{\pi g^2}{q^2}\int_0^{4q^2}\frac{dt}{(1+t)^2}=\frac{4\pi g^2}{1+4q^2}.
\end{equation}
The difference you expect must come from the next order.

\subsection*{First-order phases}

To first order $f=\sum_l(2l+1)(\delta_l/q)P_l(\cos\theta)$. Projecting $f_B$ on $P_l$, with $\mu=\cos\theta$ and $z=1+1/(2q^2)$, gives
\begin{equation}
\delta_l^{(1)}=\frac q2\int_{-1}^{1}f_BP_l\,d\mu
=-\frac{\lambda}{2q}\,\frac12\int_{-1}^1\frac{P_l(\mu)}{z-\mu}\,d\mu .
\end{equation}
For $l=0$ the integral with its factor $\tfrac12$ is $Q_0=\tfrac12\ln\frac{z+1}{z-1}=\tfrac12\ln(1+4q^2)$. For $l=1$, writing $\mu/(z-\mu)=-1+z/(z-\mu)$ gives $zQ_0-1$. Hence
\begin{equation}
\delta_0^{(1)}=-\frac{\lambda}{4q}\ln(1+4q^2),\qquad
\delta_1^{(1)}=-\frac{\lambda}{2q}\,(zQ_0-1). \label{born}
\end{equation}
For small $q$ these behave as $-\lambda q$ and $-\tfrac23\lambda q^3$, so the $s$ wave dominates for slow electrons.

\subsection*{Where the sign enters}

For $l=0$ write $u=A(x)\sin\vartheta$ and $u'=qA\cos\vartheta$, with $\vartheta=qx+\delta(x)$. Consistency of the two expressions requires $A'\sin\vartheta=-A\delta'\cos\vartheta$. Equation (\ref{radial}) requires $qA'\cos\vartheta-qA\delta'\sin\vartheta=\lambda wA\sin\vartheta$. Multiplying the latter by $\sin\vartheta$ and eliminating $A'$ gives
\begin{equation}
\delta'=-\frac{\lambda w}{q}\sin^2(qx+\delta),\qquad \delta(0)=0. \label{phase}
\end{equation}
The phase shift is $\delta_0=\delta(\infty)$.

In first order $\delta(x)=-(\lambda/q)S(x)$, with $S(x)=\int_0^xw\sin^2(qt)\,dt$, where $w$ is taken at $t$. Now insert $\sin^2(qx+\delta)\simeq\sin^2qx+\delta\sin2qx$. The correction is
\begin{equation}
\delta_0^{(2)}=\frac{\lambda^2}{q^2}\int_0^\infty w(x)\sin(2qx)\,S(x)\,dx .
\end{equation}
It is even in $\lambda$. For small $q$, $\sin2qx\to2qx$ and $S\to q^2[1-(1+x)e^{-x}]$, so
\begin{equation}
\delta_0^{(2)}\to2q\lambda^2\int_0^\infty e^{-x}\left[1-(1+x)e^{-x}\right]dx
=2q\lambda^2\left(1-\tfrac12-\tfrac14\right)=\tfrac12q\lambda^2 .
\end{equation}
This positive term increases the positive phase of the attractive centre and reduces the size of the negative phase of the repulsive one. The attractive centre therefore scatters the slow electron more.

\subsection*{The same result at zero energy}

As $q\to0$, $\delta_0\to-qa$ and $\sigma\to4\pi a^2$, where $a$ is the scattering length. Normalize $u\to x-a$. Then
\begin{equation}
u(x)=x-\lambda\int_0^\infty\min(x,x')\,w(x')u(x')\,dx',\qquad
a=\lambda\int_0^\infty xwu\,dx. \label{inteq}
\end{equation}
Differentiating twice returns $u''=\lambda wu$, and letting $x\to\infty$ gives the formula for $a$. Putting $u=x$ on the right gives the first correction to the wave,
\begin{equation}
u_1=-\lambda\left[\int_0^xx'e^{-x'}dx'+x\int_x^\infty e^{-x'}dx'\right]=-\lambda(1-e^{-x}).
\end{equation}
Thus $u/x=1-\lambda(1-e^{-x})/x$, which is $1-\lambda$ at the centre. Attraction raises the amplitude where the potential acts, and repulsion lowers it. The first Born approximation uses the undisturbed wave for both.

The second term of $a$ is $\lambda\int xwu_1dx=-\lambda^2\int e^{-x}(1-e^{-x})dx=-\lambda^2/2$. Because $\min(x,x')$ is symmetric, the third is
\begin{equation}
\lambda\int_0^\infty wu_1^2\,dx
=\lambda^3\int_0^\infty\frac{e^{-x}-2e^{-2x}+e^{-3x}}{x}\,dx
=\lambda^3\left(\ln2-\ln\tfrac32\right).
\end{equation}
Altogether,
\begin{equation}
a=\lambda-\tfrac12\lambda^2+\ln\!\left(\tfrac43\right)\lambda^3+\dots
\end{equation}
Let $R=\sigma_-/\sigma_+$ be the attractive-to-repulsive ratio at $q\to0$. From the first two terms of $a$, $R=1+2g+O(g^2)$. Reversing the sign of $g$ turns $R$ into $1/R$, so $\ln R$ is odd in $g$, and
\begin{equation}
\ln R=2g+O(g^3),\qquad R=1+2g+2g^2+O(g^3).
\end{equation}

\subsection*{How weak is weak enough?}

The ordering at $q\to0$ does not rely on the series. Put $y=\sqrt w\,u$, $\varphi=\sqrt w\,x$ and $K(x,x')=\sqrt{w(x)}\min(x,x')\sqrt{w(x')}$. Equation (\ref{inteq}) becomes $(1+\lambda K)y=\varphi$, so
\begin{equation}
a=\lambda\langle\varphi|(1+\lambda K)^{-1}|\varphi\rangle .
\end{equation}
Since $\min(x,x')$ is the length of the interval of $t$ below both $x$ and $x'$,
\begin{equation}
\langle h|K|h\rangle=\int_0^\infty dt\left(\int_t^\infty\sqrt w\,h\,dx\right)^2\ge0 ,
\end{equation}
and no eigenvalue $\kappa$ of $K$ is negative. The largest is $1/g_c$, where $g_c$ is the strength at which the attractive well first has a solution that becomes constant at large $x$, the threshold of binding. Numerically $g_c=1.680$. For $0<g<g_c$ each eigenvector contributes with weight $1/(1-g\kappa)$ to $|a_-|/g$ and with the smaller weight $1/(1+g\kappa)$ to $a_+/g$. Hence $|a_-|>a_+$.

Beyond binding the statement can fail. At $g=4.47$ the attractive scattering length is zero, while the repulsive one is $1.59L$.

\subsection*{A weak case in numbers}

Take $g=0.2$ and $q=0.1$. Equation (\ref{born}) gives $|\delta_0^{(1)}|=(0.2/0.4)\ln1.04=0.01961$, and the second-order integral gives $0.00192$, close to its slow limit $qg^2/2=0.002$. The full phases follow from numerical integration of (\ref{radial}) outwards, with $u$ matched beyond the potential to $\cos\delta_l\,\hat\jmath_l-\sin\delta_l\,\hat y_l$, where $\hat\jmath_l=qx\,j_l(qx)$ and $\hat y_l=qx\,y_l(qx)$:
\begin{center}
\begin{tabular}{lccc}
 & second order $\delta_0$ & full $\delta_0$ & $\sigma/L^2$\\
attractive & $0.02153$ & $0.02177$ & $0.596$\\
repulsive & $-0.01769$ & $-0.01788$ & $0.402$
\end{tabular}
\end{center}
For example, $(4\pi/0.01)\sin^2(0.02177)=0.596$. The Born value, $0.483$, lies between the two. The $p$-wave phases are near $1.3\times10^{-4}$ in size and hardly matter.

The ratio is $1.48$, against $1+2g=1.40$. The next term, $2g^2=0.08$, accounts for most of the gap. The close match is partly a cancellation: at $q\to0$ the exact ratio is $1.495$, and the finite $q=0.1$ lowers it to $1.48$. The density at the centre, relative to a free wave at zero energy, is $1.52$ for attraction and $0.68$ for repulsion. At the same $g$ the cross-section ratio falls to $1.30$, $1.13$ and $1.04$ at $q=0.5$, $1$ and $2$.

\subsection*{The In$_2$O$_3$ film}

Use rough typical parameters: $m=0.2\,m_e$, $\varepsilon=9\,\varepsilon_0$, $n=10^{20}\,\mathrm{cm^{-3}}$ and $300$ K. Thomas--Fermi screening by a degenerate parabolic band, with $dn/dE=mk_F/(\pi^2\hbar^2)$, gives
\begin{equation}
\frac1{L^2}=\frac{e^2}{\varepsilon}\frac{dn}{dE}=\frac{4k_F}{\pi a^*}
\quad\Rightarrow\quad k_FL=\frac{\pi a^*}{4L}=\frac{\pi}{2g}. \label{tf}
\end{equation}
In this model a weak centre, $g\ll1$, has $k_FL\gg1$: electrons at the Fermi level are not slow on the scale of the potential. The two questions you asked therefore concern different electrons.

Here $a^*=(9/0.2)\times0.0529=2.38$ nm and $k_F=(3\pi^2n)^{1/3}=1.436\ \mathrm{nm^{-1}}$. Equation (\ref{tf}) gives $L=1.14$ nm, so $g=0.96$ and $k_FL=1.64$. This $g$ is below $g_c$ but not small, and full phases are needed.

\emph{A slow electron.} At 2 meV above the band edge, $kL=0.117$. The Born phase has size $0.109$; the full phases are $0.219$ and $-0.076$. The cross sections are $56$ nm$^2$ (attractive) and $6.9$ nm$^2$ (repulsive), a ratio of $8.2$, while the Born value for both is $14$ nm$^2$.

\emph{An electron at the Fermi energy, $0.39$ eV.} Mobility needs the transport cross section, weighted by $1-\cos\theta$. In the partial-wave sum, $(2l+1)\mu P_l=(l+1)P_{l+1}+lP_{l-1}$ couples neighbouring waves:
\begin{align}
\sigma_{\rm tr}&=\frac{4\pi}{k^2}\sum_l(l+1)\bigl[\sin^2\delta_l+\sin^2\delta_{l+1}
-2\sin\delta_l\sin\delta_{l+1}\cos(\delta_l-\delta_{l+1})\bigr]\nonumber\\
&=\frac{4\pi}{k^2}\sum_l(l+1)\sin^2(\delta_l-\delta_{l+1}).
\end{align}
The first two terms are the total cross section, since $\sum_l(l+1)\sin^2\delta_{l+1}=\sum_l l\sin^2\delta_l$. The results are $0.477$ nm$^2$ (attractive) and $0.325$ nm$^2$ (repulsive), a ratio of $1.47$; the Born value is $0.404$ nm$^2$.

With $N$ centres per volume, $1/\tau=N(\hbar k_F/m)\sigma_{\rm tr}$, and
\begin{equation}
\mu=\frac{e\tau}{m}=\frac{e}{\hbar k_FN\sigma_{\rm tr}} .
\end{equation}
For $N=10^{20}\,\mathrm{cm^{-3}}$ this gives about $220\ \mathrm{cm^2/Vs}$ for attractive centres and $325\ \mathrm{cm^2/Vs}$ for repulsive ones, against $260$ in the Born approximation. The comparison holds $N$, $k_F$ and $L$ fixed. The repulsive case is hypothetical, since acceptors alone would not supply the electrons.

\subsection*{What the model leaves out}

The factor of eight belongs to one isolated centre. In the film, a fraction of about $3\times10^{-7}$ of the states at 2 meV is empty, so these electrons contribute almost nothing to the current. The product of $k$ and the mean free path would be $0.02$ there for attractive centres and $0.15$ for repulsive ones, so independent collisions are not a valid picture. At the Fermi level the product of $k_F$ and the transport path is about $30$ for attractive centres. Even so, the radius of the volume per centre, $1.34$ nm, is close to $L$, and the potentials overlap.

A common $L$ is also an approximation. In a large sphere a phase shift $\delta_l$ brings $\delta_l/\pi$ extra levels below $k_F$ for each spin and each of the $2l+1$ orientations. Screening a unit charge therefore requires
\begin{equation}
\frac2\pi\sum_l(2l+1)\delta_l(k_F)=-s .
\end{equation}
First-order phases satisfy this, because their sum is $k_FL$ times the forward amplitude $-\lambda$, and $(2/\pi)k_FLg=1$ by (\ref{tf}). The full phases give charges of size $1.04$ (attractive) and $0.96$ (repulsive). Adjusting $L$ separately to restore unity gives $1.12$ and $1.16$ nm. The ratios become $6.8$ for the slow electron and $1.41$ at the Fermi level.

A rough two-band estimate of nonparabolicity, with a gap of 2.9 eV, raises the Fermi-level mass by 16\%. Rescaling only the mass (and with it $L$) changes the ratios to $6.9$ and $1.58$ and lowers the mobilities to about $175$ and $275\ \mathrm{cm^2/Vs}$. The same dispersion, $\hbar^2k^2/2m=\epsilon(1+\alpha\epsilon)$ with $\alpha=0.22\ \mathrm{eV^{-1}}$, applied to the local energy $\epsilon=E-V$, turns the potential into $(1+2\alpha E)V-\alpha V^2$. The last term is attractive for both signs and adds to the asymmetry: with it the ratios become $7.9$ and $1.98$, or $7.5$ and $1.78$ if it is dropped inside $0.2$ nm, where a two-band continuum model cannot be trusted. Replacing Thomas--Fermi by static Lindhard screening raises the Born transport cross section by 5\%, and with full phases it gives ratios of $8.6$ and $1.50$. The ordering survives each of these corrections, but the slow-electron ratio is uncertain already in its first digit, and the Fermi-level ratio ranges from about $1.4$ to $2.0$.

Measured mobilities of doped In$_2$O$_3$ films at such densities depend on the dopant and the preparation. Many lie below about $100\ \mathrm{cm^2/Vs}$, though some hydrogen-doped films exceed that, so the $220$ found here is high for a typical film. Part of this may lie in the assumed mass: the same parabolic model gives about $155$ for $m=0.25\,m_e$ and $115$ for $m=0.3\,m_e$, with Fermi-level ratios of $1.64$ and $1.83$. One assumption that real films break is that singly charged centres are the sole scatterers: phonons, grain boundaries, neutral defects and, in amorphous films, structural disorder also act. Doubly charged donors, such as oxygen vacancies can be, need separate treatment. At the same $L$ their strength is $2g=1.92$, which exceeds $g_c$, so the weak-centre argument no longer covers them. The margin depends on the rough parameters: $m=0.18\,m_e$ and $\varepsilon=10.5\,\varepsilon_0$ give $2g=1.68$, right at the threshold.

For your mobility estimate, then, use full phases at the Fermi energy for each sign, and read the result as an estimate for independent centres, since the potentials overlap at this density. The numerical output below gives further digits.

\section*{Values computed for the example and the checks}
\begin{verbatim}
First binding strength g_c = 1.6798
Series coefficients of a/L: lam^2 -0.5004, lam^3 0.2879
ln(4/3) = 0.2877
Attractive a = 0 at g = 4.466; repulsive a/L there = 1.587
Weak case: g = 0.2, q = 0.1
  Born |delta0| = 0.019610 rad, |delta1| = 1.282e-04 rad
  second-order term of delta0 = 0.001920 rad
  second-order delta0: att 0.021530, rep -0.017691 rad
  full delta0: att 0.021773, rep -0.017884 rad
  full delta1: att 1.293e-04, rep -1.271e-04 rad
  sigma/L^2: Born 0.4833, att 0.5957, rep 0.4019
  ratio att/rep = 1.4821; 1+2g = 1.4000
  a/L: att -0.22261, rep 0.18206
  density at centre, q=0: att 1.5170, rep 0.6800 (free wave = 1)
  ratio att/rep at q = 0.5: 1.2951
  ratio att/rep at q = 1.0: 1.1336
  ratio att/rep at q = 2.0: 1.0421
In2O3 film: mass 0.2 m_e, eps 9.0, n = 1.0e+20 cm^-3, T = 300 K
  a_eff = 2.381 nm, L = 1.141 nm, g = 0.9585
  k_F = 1.436 1/nm, E_F = 0.393 eV, k_F L = 1.639
  slow electron: E = 2.0 meV, k = 0.1025 1/nm, kL = 0.1169
  slow delta0: Born 0.1091 (abs), att 0.2185, rep -0.0759 rad
  a: att -2.288, rep 0.754 nm
  slow sigma: Born 14.26, att 56.23, rep 6.88 nm^2
  slow ratio att/rep = 8.18
  Fermi level delta0: att 0.3910, rep -0.3288 rad
  Fermi level delta1: att 0.1417, rep -0.1285 rad
  Fermi level delta2: att 0.0614, rep -0.0582 rad
  Fermi sigma_tr: Born 0.4035, att 0.4766, rep 0.3251 nm^2
  Fermi sigma_tr ratio att/rep = 1.4658
  mobility, 1e20 cm^-3 centres: Born 262.2, att 222.0, rep 325.4 cm2/Vs
Neglected effects:
  kT = 0.0259 eV; empty fraction of slow states = 2.72e-07
  radius of volume per centre = 1.337 nm
  k*(mean free path), slow: att 0.0182, rep 0.1490
  k*(transport path), Fermi, att: 30.1
  nonparabolic band (gap 2.9 eV): Fermi mass x 1.160
    ratios att/rep: slow 6.88, Fermi 1.5758
  Born sigma_tr, Lindhard/Thomas-Fermi = 1.0539
  Friedel charge at common L: att 1.0410, rep 0.9604 (should be 1)
  L corrected by Friedel rule: att 1.1182, rep 1.1642 nm
    ratios att/rep: slow 6.80, Fermi 1.4051
\end{verbatim}
